**The lines under comment.** A film of binary electrolyte carries a constant current density $J$ towards a plane cathode. The cation concentration there and the time at which it vanishes are

$$c(0,t)=c_0-\frac{2Jt_a}{z_c e}\sqrt{\frac{t}{\pi D}},\qquad t_S=\pi D\left(\frac{z_c e\,c_0}{2Jt_a}\right)^2 ,$$

and in a gap of width $L$ the concentration reaches zero only if

$$J>J^*=\frac{2z_c e\,c_0D}{t_aL}.$$

The first two formulas belong to a half-space, the third to a finite gap. The comments below derive each symbol and then join the two geometries.

**Conventions.** The cathode is at $x=0$, the anode at $x=L$ or at infinity. Fluxes and the field $E$ count positive along $+x$. $J>0$ is the magnitude of the current density, which flows along $-x$. Cations have charge $z_ce$ and number density $c$; anions have charge $-z_ae$ and number density $a$; $e$ is the elementary charge. The density is uniform at the start, $c=c_0$.

**Premises.** The film is at rest, isothermal, dilute and electrically neutral, with constant ionic diffusivities $D_c$ and $D_a$ that obey the Einstein relation. No other ions are present and no reaction occurs within the film. The cathode reaction deposits cations, the anode reaction releases them, and both carry the whole current. Everything depends on $x$ and $t$ alone.

## 1. Beside "$D$": one diffusivity for two ions

**Problem.** Eliminate the field from the two ionic fluxes and find the equation that $c$ obeys.

**Solution.** Neutrality gives $a=z_cc/z_a$. Write $f=e/(k_BT)$ and $c'=\partial c/\partial x$. The Nernst–Planck fluxes are

$$N_c=-D_cc'+z_cD_cfcE,\qquad N_a=-\frac{z_c}{z_a}D_a\left(c'+z_afcE\right).$$

The current along $+x$ is $e(z_cN_c-z_aN_a)=-J$. Solved for the field term, with $S=z_cD_c+z_aD_a$, this reads

$$fcE=\frac{1}{S}\left[-\frac{J}{z_ce}-(D_a-D_c)c'\right].$$

Insertion into $N_c$ collects the gradient terms into one coefficient:

$$N_c=-Dc'-\frac{t_cJ}{z_ce},\qquad D=\frac{(z_c+z_a)D_cD_a}{S},\qquad t_c=\frac{z_cD_c}{S}.$$

Here $D$ is the ambipolar diffusivity and $t_c$ the cation transference number. The anion transference number is $t_a=1-t_c=z_aD_a/S$.

Since $J$ is uniform along $x$ and $t_c$ is constant, the migration term has no divergence. Conservation of cations therefore leaves

$$\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial x^2}.$$

The field has not been neglected. It is contained in $D$ and, as the next comment shows, in the boundary condition.

## 2. Beside "$t_a$": why the anions enter a cation balance

**Problem.** The cathode consumes cations, yet the formula contains the anion transference number. Find the concentration gradient at the cathode.

**Solution.** Deposition carries the whole current, so the cation flux at $x=0$ is $N_c=-J/(z_ce)$. Migration supplies the fraction $t_c$ of it. Diffusion must supply the rest:

$$Dc'(0,t)=\frac{(1-t_c)J}{z_ce}=\frac{t_aJ}{z_ce}.$$

The gradient at the cathode is thus a constant,

$$G=\frac{t_aJ}{z_ceD}.$$

The anion flux confirms this. From Problem 1,

$$N_a=-\frac{z_c}{z_a}Dc'+\frac{t_aJ}{z_ae},$$

which vanishes exactly when $c'=G$. Anions migrate away from the cathode and diffuse back, and the two flows cancel at the surface.

## 3. Beside "$\sqrt{t/(\pi D)}$": the half-space

**Problem.** Let the film extend to $x\to\infty$, where $c=c_0$. Find $c(0,t)$ and the time at which it vanishes.

**Solution.** Work with the gradient $g=\partial c/\partial x$ instead of $c$. It obeys the same diffusion equation, starts from zero, and is held at $G$ on the surface. This is the standard problem of a fixed surface value, with the solution

$$g(x,t)=G\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}\right).$$

Integration from the surface to infinity gives the missing concentration:

$$c_0-c(0,t)=\int_0^\infty g\,dx=2G\sqrt{Dt}\int_0^\infty\mathrm{erfc}(u)\,du=2G\sqrt{\frac{Dt}{\pi}},$$

because the last integral equals $1/\sqrt\pi$. With $G$ from Problem 2,

$$c(0,t)=c_0-\frac{2Jt_a}{z_ce}\sqrt{\frac{t}{\pi D}}.$$

One factor $D$ from $G$ meets $\sqrt D$ from the diffusion length, which puts $D$ in the denominator under the root. Setting the left side to zero and squaring gives the Sand time

$$t_S=\pi D\left(\frac{z_ce\,c_0}{2Jt_a}\right)^2.$$

Since $g\ge0$, the concentration is lowest at the cathode, so zero is reached there first. Doubling $J$ divides $t_S$ by four, and the charge per area passed until then, $Jt_S$, is halved.

## 4. Beside "onset": what happens at zero concentration

**Problem.** Find the field at the cathode as $c(0,t)$ approaches zero.

**Solution.** The anion flux vanishes at $x=0$, so the bracket in $N_a$ of Problem 1 is zero: $c'+z_afcE=0$. With $c'=G$,

$$E(0,t)=-\frac{k_BT}{z_ae}\,\frac{G}{c(0,t)}.$$

The field points towards the cathode, and its magnitude grows without bound as $c(0,t)\to0$. Beyond that instant the constant-current solution would require a negative concentration. The neutral, constant-current description therefore ends at the depletion time.

The criterion adopted here identifies dendrite onset with this instant. It is an additional premise: the one-dimensional equations give the time of depletion, not the shape of the deposit.

## 5. Beside "only above $J^*$": the finite gap

**Problem.** Place the anode at $x=L$. Show that the cathode concentration reaches zero at a finite time if and only if $J>J^*$.

**Solution.** The anode releases cations at the rate at which the cathode deposits them. Hence $N_c(L)=-J/(z_ce)$, and the gradient is $G$ at both ends. The total number of cations per area stays at $c_0L$.

A stationary profile with slope $G$ and mean $c_0$ is $c_0+G(x-L/2)$. The initial departure from it is expanded in cosines, whose slopes vanish at both electrodes:

$$x-\frac L2=-\frac{4L}{\pi^2}\sum_{k\ \mathrm{odd}}\frac{1}{k^2}\cos\frac{k\pi x}{L}.$$

Each cosine decays at its own rate. At the cathode this gives

$$c(0,t)=c_0-GL\,P(\tau),\qquad P(\tau)=\frac12-\frac{4}{\pi^2}\sum_{k\ \mathrm{odd}}\frac{e^{-k^2\pi^2\tau}}{k^2},\qquad \tau=\frac{Dt}{L^2}.$$

$P$ starts at zero and rises strictly towards $1/2$, which it does not attain at finite time. So $c(0,t)$ reaches zero at a finite time precisely when $GL/2>c_0$. Inserting $G$ turns this condition into

$$J>J^*=\frac{2z_ce\,c_0D}{t_aL}.$$

The factor 2 comes from the anode: the profile tilts about its mean, so the cathode loses $GL/2$ while the anode side gains as much. For $J<J^*$ the cathode concentration tends to $c_0(1-J/J^*)$.

The definitions of Problem 1 also give $D/t_a=(1+z_c/z_a)D_c$. Therefore

$$J^*=\frac{2z_ce\,c_0}{L}\left(1+\frac{z_c}{z_a}\right)D_c ,$$

and the anion diffusivity drops out of the threshold, though not out of $t_S$.

## 6. Between the two formulas: when may $t_S$ be used in a gap?

**Problem.** The formula for $t_S$ returns a finite time for every $J$, even below $J^*$. Compare it with the true depletion time $t_d$ of the gap for $J>J^*$.

**Solution.** First rewrite the Sand time with $J^*$:

$$t_S=\frac{\pi L^2}{16D}\left(\frac{J^*}{J}\right)^2.$$

Next solve the gap problem by images. Let $\mathrm{ierfc}(u)=e^{-u^2}/\sqrt\pi-u\,\mathrm{erfc}(u)$, which is positive and decreasing for $u\ge0$. The function

$$w(x,t)=2\sqrt{Dt}\;\mathrm{ierfc}\!\left(\frac{|x|}{2\sqrt{Dt}}\right)$$

obeys the diffusion equation away from $x=0$ and has slopes $-1$ and $+1$ just right and left of that point. The sum

$$c_0-c(x,t)=G\sum_{m=-\infty}^{\infty}(-1)^m\,w(x-mL,t)$$

then has slope $-G$ at both electrodes, because all other images cancel in pairs there. It also vanishes initially within the gap. At the cathode,

$$c_0-c(0,t)=2G\sqrt{Dt}\left[\frac1{\sqrt\pi}+2\sum_{m=1}^\infty(-1)^m\,\mathrm{ierfc}\!\left(\frac{mL}{2\sqrt{Dt}}\right)\right].$$

The first term in the bracket is the half-space result. The sum alternates with decreasing terms and begins with a negative one, so it is negative. The anode slows the depletion, and $t_d>t_S$.

How much salt is left at the cathode at $t=t_S$? There $L/(2\sqrt{Dt_S})=2J/(\sqrt\pi J^*)$, and the first term of the alternating sum bounds the whole:

$$0<\frac{c(0,t_S)}{c_0}<2\sqrt\pi\;\mathrm{ierfc}\!\left(\frac{2J}{\sqrt\pi J^*}\right).$$

The bound depends on $J/J^*$ alone and tends to zero as this ratio grows. The same bound applied at any fixed multiple of $t_S$ larger than one shows that $c_0-c(0,t)$ would exceed $c_0$ there for large enough $J/J^*$. Hence $t_d/t_S\to1$. For $J\gg J^*$, $t_S$ may therefore be used in a gap; the condition $J>J^*$ alone guarantees depletion, but at a time later than $t_S$.

## 7. In the margin of a board: Cu²⁺ across a narrow gap

**Problem.** A water film fills the gap of 100 µm between the facing side walls of two copper traces. It contains Cu²⁺ and one species of anion. The following values are assumed parameters of the model: $z_a=$ 1, $c_0=$ 6 × 10¹⁷ cm⁻³, $D_c=$ 700 µm²/s and $D_a=$ 2000 µm²/s. Find the threshold and the depletion times at current densities of 0.5, 1 and 4 mA/cm², referred to the film's cross-section.

**Solution.** With $z_c=2$ and $z_a=$ 1, Problem 1 gives

- $D=$ 1240 µm²/s,
- $t_a=$ 0.588.

The threshold of Problem 5 is $J^*=$ 0.807 mA/cm². The Sand time follows from Problem 3. The depletion time in the gap follows from $P(Dt_d/L^2)=J^*/(2J)$, which is the condition $c(0,t_d)=0$ of Problem 5.

| $J$ (mA/cm²) | $J/J^*$ | $t_S$ (s) | $t_d$ in the gap (s) |
|---|---|---|---|
| 0.5 | 0.619 | 4.15 | no depletion |
| 1 | 1.24 | 1.04 | 1.18 |
| 4 | 4.95 | 0.0648 | 0.0648 |

*First row.* The half-space formula returns a time, but the current lies below the threshold. The cathode concentration settles at 38.1 percent of $c_0$, and the onset criterion is not met.

*Second row.* The current lies above the threshold, but not far above. At $t_S$ the cathode still holds 4.53 percent of $c_0$, within the bound of 4.54 percent from Problem 6. Depletion comes later than $t_S$ by a factor of 1.14.

*Third row.* The two times coincide to the figures shown. In this model film, dendrite onset by the depletion criterion is at $t_S=$ 64.8 ms.